# In-plane torque in a symmetric tunnel junction at fixed current

If the in-plane spin-transfer torque of a magnetic tunnel junction is taken to vary as $\sin\theta$ while a current source drives it, the predicted switching currents are wrong. For the junction treated below, the sine law gives a threshold of 28.6 µA for leaving either magnetic state, so that 30 µA of the right sign should reverse both. The correct law gives 38.9 µA for leaving the parallel state and 18.3 µA for leaving the antiparallel one. Without thermal agitation, one of the two write operations therefore fails at 30 µA. At room temperature the contrast between the two operations is sharp for pulses near 20 ns but not for much shorter or much longer ones, as the last section shows.

The sine law itself is sound, but it belongs to fixed voltage. The resistance of the junction depends on $\theta$, so a fixed current means a voltage that changes as the magnetization turns.

## The counter-example

A fixed layer and a free layer, made of the same ferromagnet, are separated by a thin insulator. Their magnetizations point along unit vectors $\mathbf m_L$ (fixed) and $\mathbf m_R$ (free), with angle $\theta$ between them. Positive current $I$ means that electrons flow from the fixed to the free layer. The in-plane torque $\tau$ lies in the plane of the two magnetizations and is positive when it turns $\mathbf m_R$ toward $\mathbf m_L$. The torque component perpendicular to that plane, called field-like, is left aside for now.

Two laws are used here and proved further on. With $P$ the tunnelling polarization of each electrode and $G_0$ the conductance at $\theta=90^\circ$,

$$G(\theta)=G_0(1+P^2\cos\theta),\qquad \tau=\frac{\hbar}{2e}\,P\,G_0V\sin\theta. \tag{1}$$

The example has $P=0.6$, a round cross-section of diameter 40 nm and a resistance-area product of 5.0 Ω µm² in the parallel state. The area is $\pi(40\ \text{nm})^2/4=1256.6$ nm², so $R_P=3979$ Ω. From (1), $1/R_P=G_0(1+P^2)$, hence

$$\frac1{G_0}=1.36\,R_P=5411\ \Omega,\qquad R_{AP}=\frac{1}{G_0(1-P^2)}=\frac{5411\ \Omega}{0.64}=8455\ \Omega .$$

The magnetoresistance ratio is $R_{AP}/R_P-1=112.5\,\%$.

Now hold the current at 30 µA. At $90^\circ$ the voltage is $30\ \text{µA}\times5411\ \Omega=162.3$ mV. With $\hbar/2e=0.3291$ zJ/µA (1 zJ $=10^{-21}$ J), the torque there is $0.3291\times0.6\times30=5.92$ zJ. At $150^\circ$ the conductance factor is $1-0.36\times0.866=0.688$. The voltage rises to $162.3/0.688=235.9$ mV, and the torque is $5.92\times0.5/0.688=4.30$ zJ. The sine law would give $5.92\times0.5=2.96$ zJ. Other angles follow in the same way:

| $\theta$ | $V$ at 30 µA (mV) | $\tau$ at 30 µA (zJ) | $\tau$ at 162.3 mV (zJ) |
|---|---|---|---|
| 0° | 119.4 | 0 | 0 |
| 30° | 123.8 | 2.26 | 2.96 |
| 60° | 137.6 | 4.35 | 5.13 |
| 90° | 162.3 | 5.92 | 5.92 |
| 120° | 198.0 | 6.26 | 5.13 |
| 150° | 235.9 | 4.30 | 2.96 |
| 180° | 253.7 | 0 | 0 |

The last column is a sine and is symmetric about $90^\circ$. The column before it is not: the torque at $150^\circ$ is almost twice that at $30^\circ$. One such pair of values refutes the sine law at fixed current, although the two electrodes are identical.

## The general statement

Let the electrodes have polarizations $P_L$ and $P_R$. Assume that

- tunnelling is elastic and conserves spin;
- the barrier is thick enough for a single tunnelling event to dominate;
- the conductance between a spin state on the left and one on the right is a product of one factor for each side (the Julliere assumption);
- the bias is low enough for currents to be linear in $V$;
- both electrodes are thick enough for transverse spin to average out inside them.

Then the in-plane torque on the free layer is

$$\tau=\frac{\hbar}{2e}P_LG_0V\sin\theta=\frac{\hbar}{2e}\,\frac{P_L\,I\sin\theta}{1+P_LP_R\cos\theta}. \tag{2}$$

The first form shows the angular dependence at fixed $V$, the second at fixed $I$. For identical electrodes $P_L=P_R=P$.

## Proof

**Conductance.** Let $s=\pm1$ label majority and minority spin in the left electrode, and $s'=\pm1$ the same in the right one. Each electrode contributes a factor that depends on its own spin label, and its polarization is the difference of its two factors divided by their sum. The factors are therefore proportional to $1+sP_L$ and $1+s'P_R$:

$$G_{ss'}=\tfrac12G_0(1+sP_L)(1+s'P_R).$$

This is the conductance that the pair would have if its spinors were parallel. The two spin axes differ by $\theta$, so the squared overlap of the spinors is $\cos^2(\theta/2)$ for $s=s'$ and $\sin^2(\theta/2)$ for $s\neq s'$. The sums needed are

$$G_{++}+G_{--}=G_0(1+P_LP_R),\qquad G_{+-}+G_{-+}=G_0(1-P_LP_R),$$

because the terms linear in the polarizations cancel. Since $\cos^2(\theta/2)+\sin^2(\theta/2)=1$ and $\cos^2(\theta/2)-\sin^2(\theta/2)=\cos\theta$,

$$G=G_0(1+P_LP_R\cos\theta). \tag{3}$$

At $90^\circ$ this equals $G_0$, which confirms the meaning given to that constant.

**Spin currents.** Far from the barrier, electrons of different wave vectors have precessed by different amounts about the local magnetization, and the transverse spin has averaged out. What remains is majority current minus minority current. The differences needed are

$$G_{++}-G_{--}=G_0(P_L+P_R),\qquad G_{+-}-G_{-+}=G_0(P_L-P_R).$$

On the left, $s$ decides the sign of a channel's contribution:

$$J_L=V\left[(G_{++}-G_{--})\cos^2\tfrac\theta2+(G_{+-}-G_{-+})\sin^2\tfrac\theta2\right]=G_0V(P_L+P_R\cos\theta). \tag{4}$$

On the right, $s'$ decides it, so the second difference changes sign:

$$J_R=G_0V(P_R+P_L\cos\theta). \tag{5}$$

These are in units of electric current. Each electron carries charge of size $e$ and spin $\hbar/2$, so multiplication by $\hbar/2e$ gives the flow of angular momentum.

**Balance.** Let $\mathbf s_L$ and $\mathbf s_R$ be the majority spin directions. Spin flows in from the left as $J_L\mathbf s_L$ and out to the right as $J_R\mathbf s_R$. With no loss of spin to the lattice, the difference is taken up by the two magnetizations:

$$J_L\mathbf s_L-J_R\mathbf s_R=\mathbf T_L+\mathbf T_R .$$

The exchange interaction turns a magnetization without changing its length, so $\mathbf T_L\perp\mathbf s_L$ and $\mathbf T_R\perp\mathbf s_R$. Taking the scalar product with $\mathbf s_L$ removes $\mathbf T_L$:

$$J_L-J_R\cos\theta=\mathbf T_R\cdot\mathbf s_L .$$

The in-plane unit vector perpendicular to $\mathbf s_R$ that points toward $\mathbf s_L$ is $\mathbf e=(\mathbf s_L-\cos\theta\,\mathbf s_R)/\sin\theta$. Its product with $\mathbf s_L$ is $(1-\cos^2\theta)/\sin\theta=\sin\theta$. A field-like part of $\mathbf T_R$ lies along $\mathbf s_L\times\mathbf s_R$ and drops out. If $T$ is the in-plane component along $\mathbf e$, then

$$T=\frac{J_L-J_R\cos\theta}{\sin\theta}
=G_0V\,\frac{P_L+P_R\cos\theta-P_R\cos\theta-P_L\cos^2\theta}{\sin\theta}
=G_0VP_L\sin\theta .$$

The terms in $P_R$ cancel. Multiplication by $\hbar/2e$ gives the first form of (2). At $\theta=0$ and $180^\circ$ the division by $\sin\theta$ is not allowed, but there no in-plane direction is singled out and the torque vanishes, in agreement with the formula. The electron's moment is opposite to its spin in both layers. Reversing both vectors leaves "toward the other layer" unchanged, so the sign also holds for $\mathbf m_L$ and $\mathbf m_R$.

**No torque at zero bias.** A voltage-independent in-plane torque would spoil the result. Without spin-orbit coupling or orbital effects of a magnetic field, and with both magnetizations in the $xz$ plane, the Hamiltonian is real, because $\sigma_x$ and $\sigma_z$ are real matrices. Its eigenstates can be chosen real. The flow of $x$ or $z$ spin is proportional to the imaginary part of $\psi^\dagger\sigma_{x,z}\,\partial\psi$, which vanishes for real $\psi$. In equilibrium the occupation depends on energy alone, so the sum over states vanishes too. The argument does not cover $\sigma_y$, which is imaginary; an equilibrium field-like torque is allowed.

**Fixed current.** Equation (3) gives $V=I/[G_0(1+P_LP_R\cos\theta)]$. Inserted in the first form of (2), it cancels $G_0$ and yields the second. $\square$

The denominator thus comes from the circuit. Per volt, the fixed layer supplies transverse spin in proportion to $P_L\sin\theta$, whatever the free layer's polarization. Per ampere, the supply is larger near the antiparallel state, because more voltage is needed to drive each ampere.

## Shape of the torque at fixed current

For identical electrodes let $f(\theta)=\sin\theta/(1+P^2\cos\theta)$. Then

$$f'(\theta)=\frac{\cos\theta(1+P^2\cos\theta)+P^2\sin^2\theta}{(1+P^2\cos\theta)^2}=\frac{\cos\theta+P^2}{(1+P^2\cos\theta)^2}.$$

The maximum lies at $\cos\theta=-P^2$. There $\sin\theta=\sqrt{1-P^4}$ and the denominator of $f$ is $1-P^4$, so $f_{\max}=1/\sqrt{1-P^4}$. In the example the peak is at $111.1^\circ$, with a torque of $5.92/\sqrt{1-0.1296}=6.35$ zJ.

In the example the peak is 7 % higher than that of the sine; the slopes at the ends differ far more. Near $\theta=0$, $f\approx\theta/(1+P^2)$. Near $180^\circ$, $f\approx(\pi-\theta)/(1-P^2)$. The ratio of the slopes is

$$\frac{1+P^2}{1-P^2}=\frac{R_{AP}}{R_P}, \tag{6}$$

which is 2.125 here. If the sine is matched at $90^\circ$, its error relative to the true torque is $P^2\cos\theta$: 31 % too high at $30^\circ$ and 31 % too low at $150^\circ$.

For small $P$ the departure from a sine is of order $P^2$. For $P\to1$, $f\to\sin\theta/(1+\cos\theta)=\tan(\theta/2)$, which grows without limit toward $180^\circ$. The conductance vanishes there, and a fixed current would demand an unbounded voltage. The low-bias assumption fails before that point.

## Switching thresholds

Let the free layer have uniform magnetization $M_s$, volume $\Omega$, Gilbert damping $\alpha$ and an easy axis $z$ along $\mathbf m_L$, with anisotropy field $B_k\cos\theta\,\hat{\mathbf z}$ and no applied field. Write $\mathbf m$ for $\mathbf m_R$ and $\gamma>0$ for the gyromagnetic ratio. The layer's angular momentum is $M_s\Omega/\gamma$, so

$$\dot{\mathbf m}=\mathbf A+\alpha\,\mathbf m\times\dot{\mathbf m},\qquad
\mathbf A=-\gamma B_k\cos\theta\,\mathbf m\times\hat{\mathbf z}+\gamma b\,\mathbf m\times(\hat{\mathbf z}\times\mathbf m),\qquad b=\frac{\tau}{M_s\Omega\sin\theta}.$$

Take $\mathbf m\times$ this equation and use $\mathbf m\times(\mathbf m\times\dot{\mathbf m})=-\dot{\mathbf m}$. This gives $\mathbf m\times\dot{\mathbf m}=\mathbf m\times\mathbf A-\alpha\dot{\mathbf m}$, and therefore $(1+\alpha^2)\dot{\mathbf m}=\mathbf A+\alpha\,\mathbf m\times\mathbf A$.

Now take the $z$ component. In $\mathbf A$ the first term has none and the second gives $\gamma b\sin^2\theta$. In $\mathbf m\times\mathbf A$ the first term gives $\gamma B_k\cos\theta\sin^2\theta$. The second becomes $\gamma b\,\mathbf m\times\hat{\mathbf z}$, which has no $z$ component. Hence

$$\frac{d\cos\theta}{dt}=\frac{\gamma\sin^2\theta}{1+\alpha^2}\,(b+\alpha B_k\cos\theta). \tag{7}$$

Define the current scale

$$I_0=\frac{2e}{\hbar}\,\frac{\alpha M_s\Omega B_k}{P}.$$

At fixed current, $b=\alpha B_k(I/I_0)/(1+P^2\cos\theta)$.

To leave the parallel state, $I$ must be negative and $\cos\theta$ must fall all the way from near 1. Equation (7) then requires $|I|/I_0>u(1+P^2u)$ for every $u=\cos\theta$ between 0 and 1; for negative $u$ both terms in (7) already help. The right side grows with $u$, so the condition is strictest at $u=1$. To leave the antiparallel state, $I$ is positive and, with $w=-\cos\theta$, the condition is $I/I_0>w(1-P^2w)$. The right side has slope $1-2P^2w$, which is not negative on the interval if $P^2\le\frac12$. Then $w=1$ decides again, and

$$|I_c|=I_0(1+P^2)\ \text{(from parallel)},\qquad |I_c|=I_0(1-P^2)\ \text{(from antiparallel)}. \tag{8}$$

For $P^2>\frac12$ the right side peaks at $w=1/(2P^2)$, with value $1/(4P^2)$, which exceeds $1-P^2$. Between these two values of $I/I_0$ the antiparallel state is unstable, but the layer stops at an intermediate angle and precesses there. Full reversal then needs $I>I_0/(4P^2)$.

At fixed voltage, $b$ does not depend on $\theta$, and both conditions become $G_0|V|>I_0$. Within this model the threshold voltage is the same for the two states. The two reversals use opposite polarity, so in a real junction a torque per volt that depends on the sign of the bias, or a stray field from the fixed layer, would make the two voltages differ.

In the example the free layer is 1.5 nm thick, with $M_s=1000$ kA/m, $B_k=300$ mT and $\alpha=0.010$. Thus $M_s\Omega B_k=565.5$ zJ and

$$I_0=\frac{0.010\times565.5\ \text{zJ}}{0.3291\ \text{zJ/µA}\times0.6}=28.64\ \text{µA}.$$

The thresholds are $1.36\,I_0=38.95$ µA from the parallel state and $0.64\,I_0=18.33$ µA from the antiparallel one. Multiplied by $R_P$ and $R_{AP}$, both give 155 mV. The misapplied sine law amounts to dropping the factors $1\pm P^2$, which leaves $I_0$ for both states.

## Between the two kinds of source

Suppose that a source of fixed voltage $V_s$ drives the junction through a series resistor $R_s$, and that the junction voltage follows the angle without delay. Then $V=V_s/(1+R_sG)$, and with (3)

$$\tau\propto\frac{\sin\theta}{1+R_sG_0+R_sG_0P^2\cos\theta}\propto\frac{\sin\theta}{1+c\cos\theta},\qquad c=P^2\,\frac{G_0R_s}{1+G_0R_s}. \tag{9}$$

For $R_s\to0$ the sine returns; for $R_s\gg1/G_0$, $c\to P^2$. With $R_s=50$ Ω and $1/G_0=5411$ Ω, $c=0.0033$ against $P^2=0.36$. A 50 Ω source therefore drives this junction at nearly fixed voltage.

## Where the law changes

**Many transverse momenta.** In a flat junction the momentum parallel to the barrier is conserved, and each value has its own polarization $P_j$ and conductance $g_j$ at $90^\circ$. For identical electrodes the sums are $G=\sum g_j(1+P_j^2\cos\theta)$ and $\tau=(\hbar/2e)V\sin\theta\sum g_jP_j$. With averages weighted by $g_j$,

$$\tau=\frac{\hbar}{2e}\,\frac{\langle P\rangle I\sin\theta}{1+\langle P^2\rangle\cos\theta}.$$

The shape survives, but the two constants are no longer tied together: $\langle P^2\rangle\ge\langle P\rangle^2$, since a variance is not negative. As an illustration, take free electrons with majority and minority kinetic energies of 2.5 and 0.3 eV at the Fermi level and a rectangular barrier 4.0 eV above it, 1.0 nm wide. Solving the wave-matching equations numerically and integrating over transverse energy gives $\langle P\rangle=0.60$ and $\langle P^2\rangle=0.43$, whereas $\langle P\rangle^2=0.36$. The slope ratio still equals $R_{AP}/R_P$, because both contain $\langle P^2\rangle$.

**Very thin barriers.** If an electron can cross the barrier several times, its transmission is no longer a product of one factor for each side. For the same model at normal incidence, with the barrier reduced to 0.1 nm, wave matching gives a torque at $140^\circ$ that is 5 % below the torque at $40^\circ$ at the same voltage. A sine would make them equal.

**Real junctions.** The example's parameters are rough typical values for perpendicular CoFeB/MgO junctions, where $P$ is best read as an effective number deduced from the magnetoresistance. That measurement fixes $\langle P^2\rangle$, whereas $I_0$ contains $\langle P\rangle$, which cannot exceed $\sqrt{\langle P^2\rangle}$. In the free-electron illustration above it is 9 % smaller, which would raise both thresholds by 10 %. In such devices the magnetoresistance falls with bias, which the derivation above leaves out. Suppose that the ratio falls as $1.125/[1+(V/0.5\ \text{V})^2]$, a rough choice, while $R_P$ and the torque per volt stay constant. Solving $V=IR_P[1+1.125/(1+(V/0.5\ \text{V})^2)]$ at 30 µA gives 230 mV in the antiparallel state instead of 254 mV. The slope ratio drops from 2.13 to 1.93: the asymmetry shrinks but remains.

Other effects can be sized at the same current. The barrier field, 254 mV across 1.0 nm, is 2.5 MV/cm, against a breakdown field of roughly 10 MV/cm. A field-like torque as large as the in-plane torque at $90^\circ$ would act as a field of $300\ \text{mT}\times5.92/565.5=3.1$ mT, about 1 % of $B_k$. The field of the current at the edge, $\mu_0I/(\pi\times40\ \text{nm})$, is 0.3 mT. The power of 7.6 µW, spreading from a disc into one metal half-space of rough conductivity 20 W/(m K), would by itself heat the junction by about 5 K. A pillar of the same metal, 20 nm long, between the junction and the half-space adds 6 K, and thin leads add more.

Temperature matters more for the meaning of a threshold. The energy barrier $M_s\Omega B_k/2$ is 68 $kT$ at 300 K, and a Boltzmann average gives an rms tilt of $7^\circ$. Reversal below threshold then has a finite probability that depends on the pulse length, and so does failure above it. At 30 µA the barrier that still protects the parallel state is only about 3 $kT$. Solving the Fokker–Planck equation for $\cos\theta$ in this model at 300 K (with $\gamma=1.76\times10^{11}$ s⁻¹T⁻¹, a zero-current Boltzmann distribution in the starting well, and reversal counted when $\cos\theta$ has changed sign at the end of the pulse) gives reversal from the parallel state in about 5 % of 20 ns pulses, but in 79 % of 200 ns pulses. From the antiparallel state, more than 99.9 % of 20 ns pulses succeed. The contrast between the two write operations is therefore sharp for pulses near 20 ns and fades for much longer ones. Much shorter pulses fail in both directions: at 5 ns even the antiparallel state reverses in only about 10 % of cases. The percentages for the parallel state are sensitive to the parameters. With both thresholds 10 % higher, the 5 % and 79 % would become about 0.8 % and 26 %. The values in (8) are zero-temperature limits for long pulses and uniform magnetization; a 40 nm layer may also reverse non-uniformly, which this model leaves out.

Numbers in the example were calculated in double precision.
